# Margin comments on the polarisation eigenvalues of the spin-flip model

**The equations.** The circular field amplitudes $E_\pm$, the carrier number $N$ and the spin difference $n$ are dimensionless and obey

$$\dot E_\pm=\kappa(1+i\alpha)(N\pm n-1)E_\pm-(\gamma_a+i\gamma_p)E_\mp ,$$

$$\dot N=-\gamma\left[N-\mu+(N+n)|E_+|^2+(N-n)|E_-|^2\right],$$

$$\dot n=-\gamma_s n-\gamma\left[(N+n)|E_+|^2-(N-n)|E_-|^2\right].$$

Here $\kappa$ is the field decay rate, $\gamma$ the carrier decay rate, $\gamma_s$ the spin relaxation rate, $\mu$ the pump and $\alpha$ the linewidth enhancement factor. These five are positive. The dichroism $\gamma_a$ and the birefringence $\gamma_p$ may have either sign, and their signs are fixed by the equations as written. Linear components are defined by $E_\pm=(E_x\pm iE_y)/\sqrt2$, and perturbations vary as $e^{st}$.

**The claim.** For fast spin relaxation, polarisation perturbations of the $x$ mode have

$$s=2\gamma_a-g\pm i\sqrt{(2\gamma_p-\alpha g)^2-(1+\alpha^2)g^2},\qquad g=\frac{\kappa\gamma(\mu-1)}{\gamma_s}.$$

**"Insert the x mode."** Put $E_x=Qe^{i\omega t}$ with $Q>0$, and $E_y=n=0$. The field equation gives

$$N_0=1+\frac{\gamma_a}{\kappa},\qquad \omega=\alpha\gamma_a-\gamma_p,$$

and the carrier equation gives $N_0P=\mu-N_0$ with $P=Q^2$. The mode exists for $\mu>N_0>0$. The abbreviation $\Gamma=\gamma_s+\gamma P$ serves both routes.

## First route: remove the spin, keep the field

**"Project on y."** Subtracting the two circular equations gives

$$\dot E_y=\kappa(1+i\alpha)\left[(N-1)E_y-inE_x\right]+(\gamma_a+i\gamma_p)E_y .$$

The coupling has changed sign relative to the $x$ equation. Write $E_y=y\,e^{i\omega t}$. To first order,

$$\dot y=\left[\gamma_a(1+i\alpha)+\gamma_a+i\gamma_p-i\omega\right]y-i\kappa(1+i\alpha)Qn .$$

Inserting $\omega$ cancels $i\alpha\gamma_a$ and doubles $i\gamma_p$:

$$\dot y=2(\gamma_a+i\gamma_p)y-i\kappa(1+i\alpha)Qn .$$

**"The spin is driven by the ellipticity."** With $y=y_r+iy_i$, the intensity difference is

$$|E_+|^2-|E_-|^2=-2\,\mathrm{Im}(E_x^*E_y)=-2Qy_i .$$

The spin equation therefore becomes, to first order,

$$\dot n=-\Gamma n+2\gamma N_0Q\,y_i .$$

Perturbations of $E_x$ and $N$ enter the equations for $y$ and $n$ in products of second order, so they drop out.

**"Eliminate n."** For motion with $|s|\ll\Gamma$, the term $\dot n=sn$ is small beside $\Gamma n$. Dropping it gives $n=2\gamma N_0Qy_i/\Gamma$. The field equation then contains the combination

$$\frac{\kappa\gamma N_0P}{\Gamma}=\frac{\kappa\gamma(\mu-N_0)}{\gamma_s+\gamma P}.$$

This becomes $g$ when $\gamma P\ll\gamma_s$ and $|\gamma_a|\ll\kappa(\mu-1)$.

**"Separate real and imaginary parts."** Since $-i(1+i\alpha)=\alpha-i$, the spin feeds both quadratures:

$$\frac{d}{dt}\begin{pmatrix}y_r\\y_i\end{pmatrix}=
\begin{pmatrix}2\gamma_a&-2\gamma_p+2\alpha g\\2\gamma_p&2\gamma_a-2g\end{pmatrix}
\begin{pmatrix}y_r\\y_i\end{pmatrix}.$$

Half the trace is $2\gamma_a-g$. The characteristic equation is

$$(s-2\gamma_a+g)^2=g^2-4\gamma_p^2+4\alpha g\gamma_p .$$

**"Complete the square."** The right-hand side equals $-\left[(2\gamma_p-\alpha g)^2-(1+\alpha^2)g^2\right]$, because the two terms in $\alpha^2g^2$ cancel. Taking the root gives the claim.

## Second route: remove the field, keep the spin

**"Use the ratio of the circular fields."** While both amplitudes are nonzero, set $E_+/E_-=e^{w}$ with $w=\chi+i\psi$. Divide each circular equation by its own field and subtract. The terms in $N-1$ cancel, leaving

$$\dot w=2\kappa(1+i\alpha)n+2(\gamma_a+i\gamma_p)\sinh w .$$

No linearisation has been made. The $x$ mode is $w=0$. The real part $\chi$ measures ellipticity, and $\psi$ is the phase difference that sets the azimuth.

**"Rewrite the spin equation."** With $S=|E_+|^2+|E_-|^2$, the intensity difference is $S\tanh\chi$, so

$$\dot n=-(\gamma_s+\gamma S)n-\gamma NS\tanh\chi .$$

Near $w=n=0$, changes of $N$ and $S$ multiply quantities that are already small. Hence, to first order,

$$\dot\chi=2\gamma_a\chi-2\gamma_p\psi+2\kappa n,$$

$$\dot\psi=2\gamma_p\chi+2\gamma_a\psi+2\alpha\kappa n,$$

$$\dot n=-\Gamma n-\gamma N_0P\chi .$$

**"Solve for the response."** Let $u=s-2\gamma_a$. For $u^2+4\gamma_p^2\ne0$, the first two equations give

$$\chi=\frac{2\kappa(u-2\alpha\gamma_p)}{u^2+4\gamma_p^2}\,n .$$

Substitution in the third, followed by clearing the denominator, gives the cubic

$$(s+\Gamma)(u^2+4\gamma_p^2)+2\kappa\gamma N_0P(u-2\alpha\gamma_p)=0 .$$

This is the characteristic polynomial of the three linear equations, so it also holds where the denominator vanishes.

**"Let spin relaxation be fast."** Let $\gamma_s\to\infty$ with $\kappa/\gamma_s$, $\gamma$, $\mu$, $\alpha$, $\gamma_a$ and $\gamma_p$ fixed. Then $g$ stays fixed, while $N_0\to1$, $P\to\mu-1$ and $\Gamma/\gamma_s\to1$. Divide the cubic by $\gamma_s$. At bounded $s$ it tends to

$$u^2+2gu+4\gamma_p^2-4\alpha g\gamma_p=0 .$$

Its solutions are

$$u=-g\pm\sqrt{g^2-4\gamma_p^2+4\alpha g\gamma_p}.$$

Restoring $s=u+2\gamma_a$ gives the claim again.

**"Where did the third root go?"** The roots of the cubic sum to $4\gamma_a-\Gamma$. The two bounded roots sum to $4\gamma_a-2g$ in the limit. The third therefore approaches $-\Gamma+2g$ and describes rapid spin decay.

## Reading the result

**"The y mode follows by symmetry."** Replace $E_-$ by $-E_-$. The intensities are unchanged, and the coupling $\gamma_a+i\gamma_p$ changes sign. The $y$ mode, $E_+=-E_-$, becomes an $x$ mode. The ratio equation shows the same through $\sinh(w+i\pi)=-\sinh w$. Thus

$$s_y=-2\gamma_a-g\pm i\sqrt{(2\gamma_p+\alpha g)^2-(1+\alpha^2)g^2}.$$

**"Set the dichroism to zero."** Let $\gamma_a=0$ and $\gamma_p>0$. The $x$ eigenvalues have sum $-2g$ and product $4\gamma_p(\gamma_p-\alpha g)$. Both real parts are negative for $g<\gamma_p/\alpha$, and one root is positive beyond it. The stability limit is

$$\mu_c=1+\frac{\gamma_s\gamma_p}{\alpha\kappa\gamma}.$$

**"But the real part is −g."** That reading requires a real square root. The radicand vanishes at

$$g=\frac{2\gamma_p}{\alpha+\sqrt{1+\alpha^2}},$$

which is less than $\gamma_p/\alpha$. Above this value both eigenvalues are real, and the larger one then rises through zero at $\mu_c$. The instability starts without oscillation.

**"Why $\mu_c$ is approximate."** At $\gamma_a=0$ the cubic has a zero root when $\gamma_p\Gamma=\alpha\kappa\gamma P$. With $P=\mu-1$ and $\alpha\kappa>\gamma_p$, this gives

$$\mu_c^{\rm cubic}=1+\frac{\gamma_s\gamma_p}{\gamma(\alpha\kappa-\gamma_p)} .$$

The simpler formula follows for $\gamma_p\ll\alpha\kappa$. Write the cubic as $s^3+\Gamma s^2+a_1s+a_0$, where

$$a_1=4\gamma_p^2+2\kappa\gamma P,\qquad a_0=4\gamma_p^2\Gamma-4\alpha\kappa\gamma\gamma_pP .$$

The Routh–Hurwitz combination is $\Gamma a_1-a_0=2\kappa\gamma P(\Gamma+2\alpha\gamma_p)>0$. Stability of the cubic is therefore lost at $a_0=0$, with no earlier oscillatory instability.

For the $y$ mode, reverse $\gamma_p$. Then $a_0>0$, and the combination becomes $2\kappa\gamma P(\Gamma-2\alpha\gamma_p)$. This mode is stable when $\Gamma>2\alpha\gamma_p$, a condition met in the fast-spin limit.

**"What about the other perturbations?"** Changes $\delta R$ of the $x$ amplitude and $\delta N$ of the carriers obey

$$\dot{\delta R}=\kappa Q\,\delta N,\qquad \dot{\delta N}=-\gamma(1+P)\delta N-2\gamma N_0Q\,\delta R .$$

Their equation $s^2+\gamma(1+P)s+2\kappa\gamma N_0P=0$ has positive coefficients, so both decay. The common optical phase contributes a neutral root $s=0$. Loss of stability is thus decided by the polarisation block.

**"Put in numbers."** Take a model oxide-confined VCSEL with $\gamma_s=$ 300 ns$^{-1}$. Its assumed parameters are $\kappa=$ 250 ns$^{-1}$, $\gamma=$ 1 ns$^{-1}$, $\alpha=$ 3, $\gamma_p=$ 2 ns$^{-1}$ and $\gamma_a=0$.

The simple formula gives $\mu_c=$ 1.800, and the cubic gives 1.802. The radicand vanishes at $\mu=$ 1.779.

At $\mu=$ 1.4, $g=$ 0.333 ns$^{-1}$. The table compares the eigenvalue formula with the cubic. For the complex pair of the cubic, let $s_3$ be the real root. The pair then has sum $-\Gamma-s_3$ and product $-a_0/s_3$.

| $x$ mode, in ns$^{-1}$ | Formula | Cubic |
|---|---:|---:|
| Real part at $\mu=$ 1.4 | −0.333 | −0.347 |
| Magnitude of imaginary part at $\mu=$ 1.4 | 2.81 | 2.81 |
| Growth rate at $\mu=$ 2 | 1.33 | 1.30 |

At $\mu=$ 2, the formula gives the $y$ mode a decay rate of 0.833 ns$^{-1}$ and an angular oscillation rate of 5.94 ns$^{-1}$. In this model the $x$ mode is then unstable and the $y$ mode stable.

## What each route assumes

**Common premises.** Both routes use the stated rate equations, a steady linearly polarised mode above threshold, and perturbations small enough for first-order equations.

**First route.** The slow rates satisfy $|s|\ll\Gamma$, so the spin follows the field at each moment. Writing the coupling as $g$ also uses $\gamma P\ll\gamma_s$ and $|\gamma_a|\ll\kappa(\mu-1)$.

**Second route.** Both circular amplitudes are nonzero, so their ratio has a logarithm. The spin remains dynamical until the cubic has been found. The final step takes $\gamma_s\to\infty$ at fixed $\kappa/\gamma_s$ and follows the roots that stay bounded.